# Symmetrizing the density from irreducible k points in crystals with fractional translations

## Result

Let a crystal have the space-group operations \(\mathbf r\to R\mathbf r+\mathbf t_R\), one for each rotation \(R\) of its point group \(P\). Let \(n\) be the electron density obtained from a k mesh with the symmetry of \(P\), and let

\[
n_I=\sum_{\mathbf k\in I}w_{\mathbf k}\,n_{\mathbf k},\qquad w_{\mathbf k}=\frac{s_{\mathbf k}}{N}
\tag{1}
\]

be the density from one representative \(\mathbf k\) of each star. Here \(n_{\mathbf k}\) is the density of the occupied states at \(\mathbf k\), \(s_{\mathbf k}\) is the number of mesh points in the star, and \(N\) is the number of points in the whole mesh. Then

\[
n(\mathbf G)=\frac1{|P|}\sum_{R\in P}e^{-i\mathbf G\cdot\mathbf t_R}\,n_I(R^{-1}\mathbf G).
\tag{2}
\]

The unsymmetrized density \(n_I\) equals \(n\) if and only if \(n_I\) is already invariant under the space group. Star weights alone do not ensure this.

## Setting and conventions

Atomic units are used in the algebra. The cell is primitive, with volume \(\Omega\), so each \(\mathbf t_R\) is fixed up to a lattice vector. A periodic function is expanded as \(f(\mathbf r)=\sum_{\mathbf G}f(\mathbf G)e^{i\mathbf G\cdot\mathbf r}\). The Hamiltonian is a one-electron operator without spin dependence, and it commutes with all space-group operations. Orbitals are normalized over one cell, and

\[
n_{\mathbf k}(\mathbf r)=2\sum_j f(\varepsilon_{j\mathbf k})\,|\psi_{j\mathbf k}(\mathbf r)|^2,\qquad
n=\frac1N\sum_{\mathbf k}n_{\mathbf k}.
\tag{3}
\]

The factor 2 counts spin. The occupation \(f\) depends on the energy alone. Points \(\mathbf k\) that differ by a reciprocal-lattice vector are the same point, and the mesh is mapped onto itself by every \(R\).

On periodic functions define

\[
(\hat P_Rf)(\mathbf r)=f\big(R^{-1}(\mathbf r-\mathbf t_R)\big),\qquad
S=\frac1{|P|}\sum_{R}\hat P_R .
\tag{4}
\]

Two successive operations, first \(Q\) and then \(R\), give \(\mathbf r\to RQ\mathbf r+R\mathbf t_Q+\mathbf t_R\). The translation agrees with \(\mathbf t_{RQ}\) up to a lattice vector, which a periodic function does not notice. Hence \(\hat P_R\hat P_Q=\hat P_{RQ}\). Multiplying all group elements by a fixed one merely reorders them, so

\[
\hat P_RS=S\hat P_R=S,\qquad S^2=S.
\tag{5}
\]

Each \(\hat P_R\) preserves the inner product over the cell, so its adjoint is its inverse. The sum over the group contains every inverse, and therefore \(S^\dagger=S\). Thus \(S\) is the orthogonal projector onto invariant functions.

## First derivation: orbitals and stars

**Rotation of one k point.** Apply a space-group operation to a Bloch state, \(\psi'(\mathbf r)=\psi(R^{-1}(\mathbf r-\mathbf t_R))\). For a lattice vector \(\mathbf L\), the vector \(R^{-1}\mathbf L\) is also a lattice vector, and

\[
\psi'(\mathbf r+\mathbf L)=e^{i\mathbf k\cdot R^{-1}\mathbf L}\psi'(\mathbf r)=e^{i(R\mathbf k)\cdot\mathbf L}\psi'(\mathbf r).
\]

So \(\psi'\) belongs to \(R\mathbf k\). Its energy is unchanged because the operation commutes with the Hamiltonian. The inverse operation leads back, so the whole eigenspace at \(\mathbf k\) is mapped onto the whole eigenspace at \(R\mathbf k\), and an orthonormal basis goes into an orthonormal basis.

This basis need not be the one a diagonalization at \(R\mathbf k\) returns. If \(\phi_i=\sum_jU_{ij}\psi'_j\) with unitary \(U\), then

\[
\sum_i|\phi_i|^2=\sum_{jl}\Big(\sum_iU_{ij}^*U_{il}\Big)\psi_j'^*\psi'_l=\sum_j|\psi'_j|^2 ,
\]

so the choice does not matter when degenerate states are equally occupied. Summing over all energies gives

\[
n_{R\mathbf k}=\hat P_R\,n_{\mathbf k}.
\tag{6}
\]

If \(R\mathbf k\) is the same point as \(\mathbf k\), (6) says that \(n_{\mathbf k}\) is invariant under that operation. For the other operations it relates the densities at two different points, and \(n_{\mathbf k}\) need not be invariant. A star weight multiplies \(n_{\mathbf k}\) by a number. It supplies the correct amount of charge, but not the rotated copies.

**Counting.** Let \(P_{\mathbf k}\) be the set of rotations that leave \(\mathbf k\) fixed. If \(R_0\mathbf k=\mathbf k'\), the rotations leading from \(\mathbf k\) to \(\mathbf k'\) are the products \(R_0A\) with \(A\in P_{\mathbf k}\). Every star member is therefore reached \(|P_{\mathbf k}|=|P|/s_{\mathbf k}\) times, and

\[
Sn_{\mathbf k}=\frac1{|P|}\sum_Rn_{R\mathbf k}
=\frac1{s_{\mathbf k}}\sum_{\mathbf k'\in\text{star}}n_{\mathbf k'} .
\tag{7}
\]

Multiply by \(w_{\mathbf k}=s_{\mathbf k}/N\) and sum over representatives. The star sizes cancel and every mesh point appears once:

\[
Sn_I=\frac1N\sum_{\mathbf k\in I}\ \sum_{\mathbf k'\in\text{star}}n_{\mathbf k'}=n.
\tag{8}
\]

**When the raw density suffices.** If \(n_I\) is invariant, then \(n_I=Sn_I=n\). Conversely, \(n=Sn_I\) is invariant by (5), so \(n_I=n\) requires \(n_I\) to be invariant. This proves the "if and only if". The condition holds, for example, when every star has one member.

**Fourier transform.** Rotations preserve scalar products, so \(\mathbf G'\cdot R^{-1}(\mathbf r-\mathbf t_R)=(R\mathbf G')\cdot(\mathbf r-\mathbf t_R)\). Therefore

\[
(\hat P_Rf)(\mathbf r)=\sum_{\mathbf G'}f(\mathbf G')\,e^{-i(R\mathbf G')\cdot\mathbf t_R}\,e^{i(R\mathbf G')\cdot\mathbf r}.
\]

With \(\mathbf G=R\mathbf G'\), the coefficient of \(e^{i\mathbf G\cdot\mathbf r}\) is

\[
(\hat P_Rf)(\mathbf G)=e^{-i\mathbf G\cdot\mathbf t_R}f(R^{-1}\mathbf G).
\tag{9}
\]

Averaging (9) over \(R\) with \(f=n_I\) turns (8) into (2). The minus sign comes from the minus in \(\mathbf r-\mathbf t_R\). A lattice vector added to \(\mathbf t_R\) changes the phase by a multiple of \(2\pi\), so its choice is immaterial.

## Second derivation: matrices in reciprocal space

This route transforms no orbital and does not count how often the operations reach each star member. Take a local potential and plane waves \(\mathbf q=\mathbf k+\mathbf G\) with \(q^2/2\le E_{\rm cut}\). The Hamiltonian matrix at \(\mathbf k\) is

\[
H^{\mathbf k}_{\mathbf q\mathbf q'}=\tfrac12q^2\delta_{\mathbf q\mathbf q'}+V(\mathbf q-\mathbf q').
\]

The potential is invariant, \(V=\hat P_RV\). Equation (9), a property of Fourier series alone, evaluated at \(R\mathbf G\) gives \(V(R\mathbf G)=e^{-i(R\mathbf G)\cdot\mathbf t_R}V(\mathbf G)\). The cutoff depends on the length of \(\mathbf q\), so the plane waves at \(R\mathbf k\) are the vectors \(R\mathbf q\). Since \(|R\mathbf q|=q\),

\[
H^{R\mathbf k}_{R\mathbf q,R\mathbf q'}
=e^{-i(R\mathbf q)\cdot\mathbf t_R}\,H^{\mathbf k}_{\mathbf q\mathbf q'}\,e^{i(R\mathbf q')\cdot\mathbf t_R}.
\tag{10}
\]

In the kinetic term \(\mathbf q=\mathbf q'\) and the two phases cancel; in the potential term they combine to the phase of \(V(R\mathbf q-R\mathbf q')\).

Equation (10) is a unitary transformation between two finite matrices. Powers of the matrices obey the same relation, because the inner phases cancel in each product. The two matrices have the same finite spectrum, on which \(f\) can be replaced by an interpolating polynomial. The occupation matrix \(F^{\mathbf k}=f(H^{\mathbf k})\) therefore also satisfies (10).

The density at \(\mathbf k\) is \((2/\Omega)\sum_{\mathbf q\mathbf q'}F^{\mathbf k}_{\mathbf q\mathbf q'}e^{i(\mathbf q-\mathbf q')\cdot\mathbf r}\), so

\[
n_{\mathbf k}(\mathbf G)=\frac2\Omega\sum_{\mathbf q'}F^{\mathbf k}_{\mathbf q'+\mathbf G,\mathbf q'} ,
\]

where elements outside the basis count as zero. Write the same formula at \(R\mathbf k\) for the vector \(R\mathbf G\) and insert the transformation of \(F\):

\[
n_{R\mathbf k}(R\mathbf G)=\frac2\Omega\sum_{\mathbf q'}e^{-iR(\mathbf q'+\mathbf G)\cdot\mathbf t_R}F^{\mathbf k}_{\mathbf q'+\mathbf G,\mathbf q'}e^{i(R\mathbf q')\cdot\mathbf t_R}
=e^{-i(R\mathbf G)\cdot\mathbf t_R}n_{\mathbf k}(\mathbf G).
\tag{11}
\]

The part of the phase that depends on \(\mathbf q'\) cancels. Replacing \(\mathbf G\) by \(R^{-1}\mathbf G\) gives

\[
n_{R\mathbf k}(\mathbf G)=e^{-i\mathbf G\cdot\mathbf t_R}n_{\mathbf k}(R^{-1}\mathbf G).
\tag{12}
\]

The sum over the mesh now follows from the projector. By (12), \(\hat P_R\) permutes the terms of \(n=N^{-1}\sum_{\mathbf k}n_{\mathbf k}\), so \(n=Sn\). Also \(Sn_{R\mathbf k}=S\hat P_Rn_{\mathbf k}=Sn_{\mathbf k}\): after projection, all members of a star contribute equally. One member with the star weight can therefore replace them:

\[
n=Sn=\frac1N\sum_{\mathbf k}Sn_{\mathbf k}=\sum_{\mathbf k\in I}w_{\mathbf k}Sn_{\mathbf k}=Sn_I .
\tag{13}
\]

Written in coefficients, this is (2).

## What each derivation assumes

The first derivation needs a Hamiltonian that commutes with the operations; the potential may be nonlocal. In a finite basis, the basis at \(R\mathbf k\) must also be the rotated basis at \(\mathbf k\). Equal filling of degenerate states is a separate assumption. If a degenerate shell is cut by filling some of its states, the density depends on which states are chosen, and (6) is no longer guaranteed.

The second derivation, as written, assumes a local potential and a plane-wave sphere. In return it shows that a finite cutoff does not spoil the result. Equal filling is built in, because a function of a matrix gives equal eigenvalues equal occupations.

Both need a symmetric mesh. The first uses this when it counts complete stars, the second when it sets \(n=Sn\). On a mesh that breaks the point group, \(n\) need not be invariant, and then no symmetrized density can equal it.

The second argument also covers time reversal. For a real Hamiltonian, \(\psi^*\) is a state at \(-\mathbf k\) with the same energy and density, so \(n_{-\mathbf k}=n_{\mathbf k}\). If the mesh also contains \(-\mathbf k\) with every \(\mathbf k\), which symmetry under \(P\) alone does not ensure, stars may then be enlarged by joining \(\mathbf k\) and \(-\mathbf k\), since \(Sn_{-\mathbf k}=Sn_{\mathbf k}\) still allows one member to stand for all. The average in (2) continues to run over spatial operations.

## What the raw density gets right and wrong

Energies are equal throughout a star, so star weights give the correct electron number and band energy. The integral with an invariant potential is also correct, because \(\langle V,n_I\rangle=\langle SV,n_I\rangle=\langle V,Sn_I\rangle=\langle V,n\rangle\).

The Hartree energy per cell is quadratic in the density:

\[
E_H[n]=\frac{\Omega}{2}\sum_{\mathbf G\ne0}\frac{4\pi}{G^2}|n(\mathbf G)|^2 .
\]

Put \(n_I=n+d\), where \(Sd=0\). The weight \(1/G^2\) is unchanged by rotations, so \(S\) is self-adjoint in this weighted inner product too. The cross term between \(n=Sn\) and \(d\) vanishes, leaving

\[
E_H[n_I]=E_H[n]+E_H[d].
\tag{14}
\]

The raw Hartree energy is too high unless \(d=0\). In a self-consistent calculation, a potential built from a non-invariant \(n_I\) would in general also break the symmetry on which the reduction of the mesh rests.

Some coefficients must vanish. If \(R\mathbf G=\mathbf G\), invariance of \(n\) and (9) give \(n(\mathbf G)=e^{-i\mathbf G\cdot\mathbf t_R}n(\mathbf G)\). Hence \(n(\mathbf G)=0\) whenever the phase differs from 1. The raw density need not obey this rule.

## Worked example

The model is a hexagonal close-packed crystal with \(a=3\) Å and \(c=5\) Å. Attractive Gaussian wells, \(-V_0e^{-r^2/2\sigma^2}\) with \(V_0=40\) eV and \(\sigma=0.6\) Å, sit at \((0,0,0)\) and \((1/3,2/3,1/2)\) in fractional coordinates. Six independent electrons per cell are treated with a 120 eV plane-wave cutoff and 0.2 eV Fermi smearing. The Hartree energy is evaluated from the resulting density without feedback into the potential.

Of the 24 operations, 12 carry the translation \(\mathbf w=(1/3,2/3,1/2)\). The zone-centred \(6\times6\times4\) mesh has 144 points and 21 stars. The reference density comes from separate diagonalizations at all 144 points. The representative of each star is its first member when the points \((m_1/6,m_2/6,m_3/4)\), \(0\le m_1,m_2\le5\), \(0\le m_3\le3\), are taken in lexicographic order; all raw values below refer to this choice.

In fractional coordinates an operation is \(x\to Wx+w\), and \(\mathbf G\) has integer components \(h\). Then \(\mathbf G\cdot\mathbf r=2\pi h\cdot x\), the components of \(R^{-1}\mathbf G\) are \(W^Th\), and the phase is \(e^{-2\pi ih\cdot w}\). For \(h=(1,0,0)\) it is either 1 or \(e^{-2\pi i/3}=-0.500-0.866i\). Six vectors occur, each from four operations with a common phase. With \(N(\mathbf G)=\Omega n(\mathbf G)\) in electrons per cell, the three terms of phase 1 are

- \((1,0,0)\): \(0.48695-0.84343i\)
- \((-1,1,0)\): \(0.51126-0.88552i\)
- \((0,-1,0)\): \(0.39971-0.69232i\)

Symmetry would make these equal, and they are not. The opposite vectors have the complex-conjugate coefficients, because the density is real, and they carry the other phase. For example,

\[
(-0.500-0.866i)(0.48695+0.84343i)\approx0.487-0.843i,
\]

which repeats the first term. The reason is that inversion gives \(n_{-\mathbf k}=\hat P_{\rm inv}n_{\mathbf k}\), while time reversal gives \(n_{-\mathbf k}=n_{\mathbf k}\); each \(n_{\mathbf k}\) is thus already invariant under inversion. The mean of six terms reduces to the mean of three:

\[
\frac{0.48695+0.51126+0.39971}{3}-i\,\frac{0.84343+0.88552+0.69232}{3}
=0.46597-0.80709i .
\]

The full mesh gives the same value. Without phases, the conjugate pairs would cancel the imaginary part and leave 0.46597.

For the whole density, errors are measured by the root of the summed squared coefficient differences, relative to the same norm of the full density without \(\mathbf G=0\). The raw density is off by 8.6%. Taking the last member of each star gives 4.9%, and random choices range from under 2% to about 8%, with a median near 4%, so the raw density depends on an arbitrary choice. Formula (2) reproduces the full density to rounding error. With the origin on an atom, omitting the phases gives an error of 54%, and reversing their sign gives 77%. Both figures depend on the origin: with the origin at \((2/3,1/3,1/4)\) every translation is \(0\) or \((0,0,1/2)\), omitting the phases gives 76.5%, and the sign makes no difference. In this crystal \(R\) and \(R^{-1}\) carry the same translation, so the example does not distinguish \(n_I(R^{-1}\mathbf G)\) from \(n_I(R\mathbf G)\) in (2). The distinction matters for a \(3_1\) screw, whose inverse carries \(2c/3\) instead of \(c/3\).

A sixfold screw operation takes \(x=(0.15,0.05,0.10)\) to \((0.3833,0.5667,0.6000)\). The raw densities there are 0.4719 and 0.4793 electrons/Å³; the full density is 0.4823 at both. The two raw values do not average to the full one, since the average in \(S\) runs over all 24 images.

The same screw leaves \(h=(0,0,-1)\) fixed with phase \(e^{i\pi}=-1\), so this coefficient must vanish. The raw density has magnitude 0.023 electrons per cell there, while the full density has zero to rounding error.

The band energy is \(-25.432\) eV from either set of points. The Hartree energy is 11.821 eV for the full density and 11.910 eV for the raw one. The excess of 0.0887 eV (0.00326 hartree) equals the Hartree energy of the difference density, as (14) requires. These values belong to the stated cutoff and mesh and are not converged: at 300 eV the band energy is \(-25.556\) eV, the Hartree energy of the full density 12.090 eV, the excess 0.0881 eV and the raw error 8.4%, while a \(12\times12\times8\) mesh at 120 eV gives an excess of 0.098 eV and a raw error of 9.0%. The identities hold at any cutoff and on any symmetric mesh.

Finally, shifting the mesh by half a step along both in-plane reciprocal axes breaks the sixfold symmetry. At the same Fermi level, symmetrizing the density of that complete mesh changes it by 0.48% in the norm above, now relative to the unshifted full density. The numerical check also tests the rotation law (6) at a general k point for all 24 operations. Since the point group contains inversion, time reversal does not enlarge the 21 stars; it is tested by forming stars from the 12 proper rotations plus time reversal and averaging over those 12 operations only.

## Table of computed values

```
lattice a, c: 3.0, 5.0 angstrom
cell volume: 38.971 angstrom^3
well depth: 40.0 eV, width sigma: 0.6 angstrom
cutoff: 120.0 eV, smearing: 0.2 eV
electrons per cell: 6
plane waves at zone centre: 123
density coefficients: 953
second atom, fractional: (0.3333, 0.6667, 0.5000)
operations: 24, with fraction: 12
mesh (6,6,4): 144 points, 21 irreducible
star sizes: 1 2 1 6 12 6 6 12 6 3 6 3 6 12 6 12 24 12 2 4 2
Fermi level: 2.6666 eV
band energy, full mesh: -25.43223 eV
band energy, irreducible: -25.43223 eV
potential energy, full: -85.90104 eV
potential energy, raw: -85.90104 eV
relative density errors (norm without G=0, no unit):
  raw irreducible: 8.586e-02
  symmetrized: 1.7e-15
  phases omitted: 5.426e-01
  phase sign reversed: 7.662e-01
  raw, other representatives: 4.918e-02
shifted mesh, change by symmetrizing: 4.783e-03
N(G) for h=(1,0,0), electrons per cell:
  operations per star member: 4
  (-1,0,0) phase -0.50000 -0.86603i
    raw N +0.48695 +0.84343i
  (-1,1,0) phase +1.00000 +0.00000i
    raw N +0.51126 -0.88552i
  (0,-1,0) phase +1.00000 +0.00000i
    raw N +0.39971 -0.69232i
  (0,1,0) phase -0.50000 -0.86603i
    raw N +0.39971 +0.69232i
  (1,-1,0) phase -0.50000 -0.86603i
    raw N +0.51126 +0.88552i
  (1,0,0) phase +1.00000 +0.00000i
    raw N +0.48695 -0.84343i
  mean of phase*raw: +0.46597 -0.80709i
  full mesh: +0.46597 -0.80709i
forbidden h=(0,0,-1), electrons per cell:
  raw |N|: 2.281e-02
  full |N|: 9.7e-17
screw matrix W rows: (0,1,0) (-1,1,0) (0,0,1)
screw translation w: (0.3333, 0.6667, 0.5000)
point x: (0.1500, 0.0500, 0.1000)
image x': (0.3833, 0.5667, 0.6000)
density, electrons/angstrom^3:
  raw at x: 0.471903
  raw at x': 0.479312
  full at x and x': 0.482263
Hartree energy, full: 11.821021 eV
Hartree energy, raw: 11.909691 eV
Hartree energy of difference: 8.867e-02 eV
```
